# Choosing interface width and relaxation time in phase-field step-flow growth: a numerical check

```python
"""
Phase-field model of a uniform train of atomic steps, tested against the
sharp-step Burton-Cabrera-Frank speed with fast attachment.

  tau phi_t = W^2 phi_xx - sin(2 pi phi) + lam u (1 - cos(2 pi phi))
  u_t       = D u_xx - u/tau_s + F - phi_t

phi: height in layers; u: adatom coverage above equilibrium (layers);
W: interface width; D: diffusivity; tau_s: desorption time; F: net flux;
L: step spacing; x_s = sqrt(D tau_s); tau = alpha lam W^2 / D.
Result under test: with alpha = K/I the speed error is
  -(pi^2 - 4)/(8 pi) (W/x_s)^2, while any other alpha leaves an error ~ W.
Lengths are in micrometres and times in seconds unless a name says otherwise.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import solve, solve_banded
from scipy.optimize import brentq
from scipy.special import zeta

# Illustrative values for wide terraces at 1400 K, not a match to Si(111):
# silicon's vapour pressure allows evaporation of only about 0.07 layers/s
# (within a factor of two), against C_EQ / TAU_S = 0.40 layers/s here, so
# TAU_S is too short for real silicon at this coverage
D, TAU_S, L, FLUX = 400.0, 0.25, 10.0, 0.02
C_EQ, TEMP = 0.1, 1400.0
LAM = 20.0
X_S = np.sqrt(D * TAU_S)

# Closed forms for the interface integrals
I_CONST = (2 / np.pi) ** 1.5
K_CONST = (7 * zeta(3) - 2) / (np.pi ** 2 * np.sqrt(2 * np.pi))
ALPHA_FAST = K_CONST / I_CONST
W2_COEF = -(np.pi ** 2 - 4) / (8 * np.pi)


def rest_profile(x, width):
    k = np.sqrt(2 * np.pi) / width
    return 2 / np.pi * np.arctan(np.exp(np.clip(-k * x, -600, 600)))


def flux_factor(speed):
    """Flux into a step per unit of (F tau_s - u at the step)."""
    p = speed / (2 * D)
    q = np.sqrt(p * p + 1 / X_S ** 2)
    return 2 * D * q * (np.cosh(q * L) - np.cosh(p * L)) / np.sinh(q * L)


def sharp_speed(flux, beta=0.0):
    """Sharp-step speed when u = beta * V at both edges of a terrace."""
    def mismatch(v):
        return flux_factor(v) * (flux * TAU_S - beta * v) - v
    return brentq(mismatch, 0.0, 1.001 * flux * L, xtol=1e-14, rtol=1e-13)


def simulate(width, alpha, desorb=1 / TAU_S, lam=LAM, per_width=6,
             stride=0.01, travel=2.0):
    """Time integration; speed is measured over the second half of the run."""
    n = int(round(per_width * L / width))
    x = np.arange(n) * L / n
    wave = 2 * np.pi * np.fft.fftfreq(n, d=L / n)
    lap = np.fft.ifft(-wave[:, None] ** 2 * np.fft.fft(np.eye(n), axis=0),
                      axis=0).real
    tau = alpha * lam * width ** 2 / D
    dt = stride * width / (FLUX * L)
    c = 1.5 / dt
    steps = int(round(travel / stride))
    half = steps // 2
    green = np.linalg.inv((c + desorb) * np.eye(n) - D * lap)
    linear = tau * c * np.eye(n) - width ** 2 * lap
    phi = (rest_profile(x - L / 2, width)
           + rest_profile(x + L / 2, width)
           + rest_profile(x - 3 * L / 2, width) - 1)
    psi = phi + x / L                      # periodic part of the height
    psi_old = psi.copy()
    u = np.zeros(n)
    u_old = u.copy()
    mean_half = 0.0
    for step in range(steps):
        a = (4 * psi - psi_old) / (2 * dt)
        b = (4 * u - u_old) / (2 * dt)
        u_free = green @ (a + b + FLUX)
        new = 2 * psi - psi_old
        for _ in range(20):
            angle = 2 * np.pi * (new - x / L)
            u_new = u_free - c * (green @ new)
            gate = 1 - np.cos(angle)
            res = linear @ new - tau * a + np.sin(angle) - lam * u_new * gate
            jac = linear + (lam * c * gate)[:, None] * green
            jac[np.diag_indices(n)] += 2 * np.pi * (
                np.cos(angle) - lam * u_new * np.sin(angle))
            change = solve(jac, -res, check_finite=False)
            new = new + change
            if np.max(np.abs(change)) < 1e-8:
                break
        else:
            raise RuntimeError("Newton iteration did not converge")
        u_new = u_free - c * (green @ new)
        psi_old, psi = psi, new
        u_old, u = u, u_new
        if step + 1 == half:
            mean_half = psi.mean()
    layers = psi.mean() - mean_half
    return L * layers / ((steps - half) * dt), u, layers


# ---- interface integrals from their definitions (W = 1) ----
k1 = np.sqrt(2 * np.pi)


def slope(x):
    """Minus the derivative of the resting profile, by central difference."""
    h = 1e-4
    return (rest_profile(x - h, 1.0) - rest_profile(x + h, 1.0)) / (2 * h)


def weight(x):
    return (1 - np.cos(2 * np.pi * rest_profile(x, 1.0))) * slope(x)


def area_to(x):
    return quad(lambda s: 0.5 - rest_profile(s, 1.0), 0, x)[0]


xs = np.linspace(-2, 2, 41)
h = 1e-3
second = (rest_profile(xs + h, 1.0) - 2 * rest_profile(xs, 1.0)
          + rest_profile(xs - h, 1.0)) / h ** 2
assert np.max(np.abs(second - np.sin(2 * np.pi * rest_profile(xs, 1.0)))) < 1e-4
I_num = 2 * quad(lambda x: slope(x) ** 2, 0, 12)[0]
tail = quad(lambda x: rest_profile(x, 1.0), 0, 12)[0]
K_num = tail + 2 * quad(lambda x: weight(x) * area_to(x), 0, 12)[0]
m_weight = 2 * quad(lambda x: x * x * weight(x), 0, 12)[0]
m_slope = 2 * quad(lambda x: x * x * slope(x), 0, 12)[0]
assert abs(I_num - I_CONST) < 1e-6
assert abs(K_num - K_CONST) < 1e-6
assert abs(-(m_weight + m_slope) / 2 - W2_COEF) < 1e-6

# ---- sharp speed against a direct terrace solution at high flux ----
high = 100 * FLUX
v_high = sharp_speed(high)
m = 4000
dx = L / m
bands = np.zeros((3, m - 1))
bands[0, 1:] = D / dx ** 2 + v_high / (2 * dx)
bands[1] = -2 * D / dx ** 2 - 1 / TAU_S
bands[2, :-1] = D / dx ** 2 - v_high / (2 * dx)
u_terrace = solve_banded((1, 1), bands, -high * np.ones(m - 1))
v_balance = high * L - u_terrace.sum() * dx / TAU_S
assert abs(v_balance / v_high - 1) < 1e-5

v_sharp = sharp_speed(FLUX)
v_static = 2 * X_S * FLUX * np.tanh(L / (2 * X_S))
assert abs(v_sharp / v_static - 1) < 1e-3

# ---- convergence with interface width ----
widths = np.array([2.0, 1.0, 0.5, 0.25])
fast = [simulate(w, ALPHA_FAST) for w in widths]
slow = [simulate(w, 2 * ALPHA_FAST) for w in widths]
v_fast = np.array([r[0] for r in fast])
v_slow = np.array([r[0] for r in slow])
e_fast = v_fast / v_sharp - 1
e_slow = v_slow / v_sharp - 1
order_fast = np.log2(e_fast[:-1] / e_fast[1:])
order_slow = np.log2(e_slow[:-1] / e_slow[1:])
coef_sim = e_fast[-1] / (widths[-1] / X_S) ** 2
assert np.all(np.abs(order_fast[1:] - 2) < 0.15)
assert np.all(np.abs(order_slow[1:] - 1) < 0.1)
assert abs(coef_sim / W2_COEF - 1) < 0.04

# Doubled relaxation time: beta = K W / D, plus the common W^2 term
w = widths[-1]
v_beta = sharp_speed(FLUX, K_CONST * w / D)
v_beta2 = v_beta * (1 + W2_COEF * (w / X_S) ** 2)
assert abs(v_slow[-1] / v_beta2 - 1) < 1e-4

# Coverage at the step centre and in mid-terrace, narrowest interface
u_sim = fast[-1][1]
u_step = v_sharp * tail * w / D
u_mid = FLUX * TAU_S * (1 - 1 / np.cosh(L / (2 * X_S)))
assert abs(u_sim.min() / u_step - 1) < 0.03
assert abs(u_sim.max() / u_mid - 1) < 2e-3

# ---- numerical shifts, coupling, no desorption, a full layer ----
v_fine = simulate(0.5, ALPHA_FAST, per_width=8, stride=0.005)[0]
shift_grid = v_fine / v_fast[2] - 1
assert abs(shift_grid) < 2e-5
v_lam = simulate(1.0, ALPHA_FAST, lam=2 * LAM)[0]
shift_lam = v_lam / v_fast[1] - 1
assert abs(shift_lam) < 5e-5
v_nodes = simulate(1.0, 2 * ALPHA_FAST, desorb=0.0)[0]
assert abs(v_nodes / (FLUX * L) - 1) < 1e-6
v_layer, _, layers = simulate(1.0, ALPHA_FAST, travel=22.0)
assert layers > 1 and abs(v_layer / v_fast[1] - 1) < 1e-5

# ---- sizes of neglected effects (rough material inputs) ----
kT = const.k * TEMP / const.e                        # eV
a_nm = const.physical_constants["lattice parameter of silicon"][0] * 1e9
height = a_nm / np.sqrt(3)                           # nm, one bilayer
site = a_nm ** 2 * np.sqrt(3) / 8                    # nm^2 per atom in it
E_SUB = 4.2                                          # eV, rough
evap = C_EQ / TAU_S
drift_per_K = evap * E_SUB / (kT * TEMP) / FLUX
KIN_LENGTH = 1.0                                     # D*beta, trial value
loss_kin = 1 - sharp_speed(FLUX, KIN_LENGTH / D) / v_sharp
FIELD, CHARGE = 5.0, 0.1                             # V/cm and e, rough
pull = CHARGE * FIELD * 1e-4 / kT                    # 1/um
drift_flux = D * C_EQ * pull / (v_sharp / 2)
drift_speed = flux_factor(D * pull) / flux_factor(0.0) - 1
GAMMA = 0.2                                          # eV/nm, rough
sigma = u_mid / C_EQ
barrier = np.pi * GAMMA ** 2 * site / (kT * np.log1p(sigma)) / kT
attempts = (D * 1e6 / site * C_EQ ** 2) * (L * 1e3) ** 2 / site * L / v_sharp
gamma_min = GAMMA * np.sqrt(np.log(attempts) / barrier)

print(f"D = {D:.0f} um^2/s, tau_s = {TAU_S} s, x_s = {X_S:.1f} um")
print(f"L = {L:.1f} um, net flux F = {FLUX} layers/s, lambda = {LAM:.0f}")
print(f"T = {TEMP:.0f} K, kT = {kT:.4f} eV, equilibrium coverage = {C_EQ}")
print(f"bilayer height = {height:.4f} nm, area per atom = {site:.4f} nm^2")
print(f"miscut angle = {np.degrees(height * 1e-3 / L):.5f} degrees")
print(f"I: closed form {I_CONST:.6f}, quadrature {I_num:.6f}")
print(f"K: closed form {K_CONST:.6f}, quadrature {K_num:.6f}")
print(f"alpha for fast attachment K/I = {ALPHA_FAST:.6f}")
print(f"moment, sech^3 weight = {m_weight:.6f} W^2")
print(f"moment, sech weight = {m_slope:.6f} W^2")
print(f"high flux {high:.1f} layers/s: sharp speed = {v_high:.5f} um/s")
print(f"  same from terrace mass balance = {v_balance:.5f} um/s")
print(f"quasi-static sharp speed = {v_static:.7f} um/s")
print(f"sharp speed with moving steps = {v_sharp:.7f} um/s")
print(f"  = {v_sharp * 1e3:.2f} nm/s; relative motion correction = "
      f"{v_sharp / v_static - 1:.1e}")
print(f"V L / D = {v_sharp * L / D:.5f}")
print(f"lambda V W / D at W = 1 um: {LAM * v_sharp / D:.5f}")
print("W (um), speed (um/s) and relative error, alpha = K/I:")
for w_i, v_i, e_i in zip(widths, v_fast, e_fast):
    print(f"  {w_i:.2f}  {v_i:.7f}  {e_i:.3e}")
print("W (um), speed (um/s) and relative error, alpha = 2K/I:")
for w_i, v_i, e_i in zip(widths, v_slow, e_slow):
    print(f"  {w_i:.2f}  {v_i:.7f}  {e_i:.3e}")
print("observed orders, alpha = K/I: ", np.round(order_fast, 3))
print("observed orders, alpha = 2K/I:", np.round(order_slow, 3))
print(f"W^2 coefficient: theory {W2_COEF:.5f}, simulation {coef_sim:.5f}")
print(f"alpha = 2K/I, W = {w} um: predicted speed = {v_beta2:.7f} um/s")
print(f"coverage at step, W = {w} um: theory {u_step:.3e}, "
      f"simulation {u_sim.min():.3e} layers")
print(f"coverage mid-terrace: sharp {u_mid:.4e}, "
      f"simulation {u_sim.max():.4e} layers")
print(f"finer grid and time step, W = 0.5 um: shift = {shift_grid:.1e}")
print(f"lambda doubled, W = 1 um: shift = {shift_lam:.1e}")
print(f"no desorption, alpha = 2K/I, W = 1 um: V/(F L) = {v_nodes/(FLUX*L):.8f}")
print(f"long run, W = 1 um: {layers:.3f} layers at {v_layer:.7f} um/s")
print(f"time per layer = {L / v_sharp:.2f} s")
print(f"growth rate = {60 * height * v_sharp / L:.4f} nm/min")
print(f"equilibrium evaporation in this model = {evap:.2f} layers/s")
print(f"sublimation energy (rough) = {E_SUB} eV")
print(f"net flux change per 1 K drift at this evaporation rate = {100 * drift_per_K:.0f} percent")
print(f"speed loss at D*beta of {KIN_LENGTH} um = {100*loss_kin:.2f} percent")
print(f"heating field = {FIELD} V/cm, effective charge = {CHARGE} e (rough)")
print(f"electromigration flux / growth flux per side = {drift_flux:.3f}")
print(f"relative speed change from electromigration (fast attachment, step motion neglected) = {drift_speed:.1e}")
print(f"largest supersaturation (fast attachment) = {100 * sigma:.3f} percent")
print(f"nucleation barrier at {GAMMA} eV/nm (rough) = {barrier:.0f} kT")
print(f"step free energy for one island per L^2 per layer = {gamma_min:.3f} eV/nm")
print("no test failed")
```

Printed output:

```
D = 400 um^2/s, tau_s = 0.25 s, x_s = 10.0 um
L = 10.0 um, net flux F = 0.02 layers/s, lambda = 20
T = 1400 K, kT = 0.1206 eV, equilibrium coverage = 0.1
bilayer height = 0.3136 nm, area per atom = 0.0639 nm^2
miscut angle = 0.00180 degrees
I: closed form 0.507949, quadrature 0.507949
K: closed form 0.259278, quadrature 0.259278
alpha for fast attachment K/I = 0.510442
moment, sech^3 weight = 0.074389 W^2
moment, sech weight = 0.392699 W^2
high flux 2.0 layers/s: sharp speed = 18.48939 um/s
  same from terrace mass balance = 18.48939 um/s
quasi-static sharp speed = 0.1848469 um/s
sharp speed with moving steps = 0.1848469 um/s
  = 184.85 nm/s; relative motion correction = 2.6e-08
V L / D = 0.00462
lambda V W / D at W = 1 um: 0.00924
W (um), speed (um/s) and relative error, alpha = K/I:
  2.00  0.1831881  -8.974e-03
  1.00  0.1844233  -2.292e-03
  0.50  0.1847397  -5.796e-04
  0.25  0.1848199  -1.461e-04
W (um), speed (um/s) and relative error, alpha = 2K/I:
  2.00  0.1748798  -5.392e-02
  1.00  0.1801167  -2.559e-02
  0.50  0.1825536  -1.241e-02
  0.25  0.1837193  -6.100e-03
observed orders, alpha = K/I:  [1.969 1.983 1.988]
observed orders, alpha = 2K/I: [1.075 1.044 1.024]
W^2 coefficient: theory -0.23354, simulation -0.23378
alpha = 2K/I, W = 0.25 um: predicted speed = 0.1837193 um/s
coverage at step, W = 0.25 um: theory 2.688e-05, simulation 2.699e-05 layers
coverage mid-terrace: sharp 5.6591e-04, simulation 5.6601e-04 layers
finer grid and time step, W = 0.5 um: shift = 1.2e-06
lambda doubled, W = 1 um: shift = -3.0e-08
no desorption, alpha = 2K/I, W = 1 um: V/(F L) = 1.00000000
long run, W = 1 um: 1.014 layers at 0.1844233 um/s
time per layer = 54.10 s
growth rate = 0.3478 nm/min
equilibrium evaporation in this model = 0.40 layers/s
sublimation energy (rough) = 4.2 eV
net flux change per 1 K drift at this evaporation rate = 50 percent
speed loss at D*beta of 1.0 um = 8.46 percent
heating field = 5.0 V/cm, effective charge = 0.1 e (rough)
electromigration flux / growth flux per side = 0.179
relative speed change from electromigration (fast attachment, step motion neglected) = 2.1e-08
largest supersaturation (fast attachment) = 0.566 percent
nucleation barrier at 0.2 eV/nm (rough) = 98 kT
step free energy for one island per L^2 per layer = 0.133 eV/nm
no test failed
```
